# Exponential Reverse-Recovery Tail of the Lauritzen-Ma Lumped-Charge Diode: a program that tests the result

```python
"""
Result under test: in the Lauritzen-Ma lumped-charge diode
    i = (qE - qM)/TM,  dqM/dt = i - qM/tau,  qE = qS*(exp(v/(n*VT)) - 1)
the reverse-recovery current, once the diode is held in reverse bias, is
    i = -I_RM*exp(-(t - T1)/tau_rr),  1/tau_rr = 1/tau + 1/TM.
Symbols: i current (forward positive), v voltage, qM stored charge,
qE edge charge variable, qS = I_S*tau saturation charge, tau lifetime,
TM transit time, T1 end of storage (qE = 0), I_RM peak reverse current.
Units inside the program: s, cm, A, V, C.
The reference is an implicit solution of the original nonlinear equations
in series with an inductor and a reverse voltage source.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

q_el = const.e
eps0 = const.epsilon_0 / 100.0          # F/cm
temperature = 300.0
VT = const.k * temperature / q_el
nVT = 2.0 * VT                          # high-level injection, n = 2

# Rough typical inputs for a 4H-SiC PiN diode
width = 30e-4                           # drift region, cm
area = 0.1                              # cm2
doping = 3e15                           # cm-3
mu_n, mu_p = 950.0, 120.0               # cm2/Vs
tau = 1.0e-6                            # s
gap = 3.23                              # eV
dos = 2e19                              # sqrt(Nc*Nv), cm-3
eps_r = 9.7
I_F = 5.0                               # A
ramp = 20e6                             # A/s
V_R = 50.0                              # V
V_bus = 1800.0                          # V, normal use, for comparison
E_crit = 2.5e6                          # V/cm, rough
auger = 7e-31                           # cm6/s, rough
T_hot = 425.0                           # K

D_n, D_p = mu_n * VT, mu_p * VT
D_a = 2 * D_n * D_p / (D_n + D_p)
TM = width**2 / (4 * D_p)
n_i = dos * math.exp(-gap / (2 * VT))
volume_charge = q_el * area * width     # charge per unit density
qS = volume_charge * n_i


def combined_time(lifetime, transit):
    return 1.0 / (1.0 / lifetime + 1.0 / transit)


def solve_circuit(life, transit, q_sat, L, R, V_source, h, t_end):
    """Implicit Euler for the full diode in series with L, R, -V_source."""
    steps = int(round(t_end / h))
    current, charge, voltage = (np.zeros(steps + 1) for _ in range(3))
    i_old, q_old = I_F, I_F * life
    current[0], charge[0] = i_old, q_old
    voltage[0] = nVT * math.log1p(I_F * (life + transit) / q_sat)
    f = 1.0 / (1.0 + h / life)
    denom = transit + h * f

    for k in range(1, steps + 1):
        def diode_current(v):
            return (q_sat * math.expm1(v / nVT) - q_old * f) / denom

        def loop_voltage(v):
            i_new = diode_current(v)
            return L * (i_new - i_old) / h + R * i_new + V_source + v

        v = brentq(loop_voltage, -1e4, 4.0, xtol=1e-10)
        i_new = diode_current(v)
        q_old = f * (q_old + h * i_new)
        i_old = i_new
        current[k], charge[k], voltage[k] = i_new, q_old, v
    return np.arange(steps + 1) * h, current, charge, voltage


def decay_rate(t, y, start, stop):
    window = (t >= start) & (t <= stop)
    return -np.polyfit(t[window] - start, np.log(np.abs(y[window])), 1)[0]


# Derived formulas for the example
tau_rr = combined_time(tau, TM)
V_F = nVT * math.log1p(I_F * (tau + TM) / qS)
L = (V_R + V_F) / ramp


def storage_condition(t):
    return ramp * t - I_F - ramp * (tau - tau_rr) * (1 - math.exp(-t / tau))


T1 = brentq(storage_condition, I_F / ramp, I_F / ramp + 5 * tau)
I_RM = ramp * T1 - I_F
q_T1 = I_RM * TM
V_peak = V_R + L * I_RM / tau_rr

# Test 1: full nonlinear circuit against the derived waveform
h = 0.25e-9
t, cur, chg, vol = solve_circuit(tau, TM, qS, L, 0.0, V_R, h, 5e-6)
kp = int(np.argmin(cur))
t_peak, I_peak = t[kp], -cur[kp]
assert abs(t_peak / T1 - 1) < 0.01      # junction voltage drifts in the ramp
assert abs(I_peak / I_RM - 1) < 0.01
km = int(round(0.6 * T1 / h))
q_ramp = (tau * (I_F - ramp * t[km])
          + ramp * tau**2 * (1 - math.exp(-t[km] / tau)))
assert abs(chg[km] / q_ramp - 1) < 0.005
k_zero = int(np.argmax(cur < 0))
v_zero = vol[k_zero]
assert k_zero < kp and v_zero > 1.0     # still forward after current reversal
rate_sim = decay_rate(t, cur, t_peak + 0.1 * tau_rr, t_peak + 5 * tau_rr)
assert abs(rate_sim * tau_rr - 1) < 0.002
tail = (t > t_peak + 2 * h) & (t < t_peak + 5 * tau_rr)
shape = -I_peak * np.exp(-(t[tail] - t_peak) / tau_rr)
tail_error = np.max(np.abs(cur[tail] / shape - 1))
assert tail_error < 0.01
assert abs(-vol.min() / V_peak - 1) < 0.02
assert np.all(vol[kp + 2:] < -V_R * 0.999)

# Test 2: charge budget of the tail
extracted = -np.sum(cur[kp + 1:]) * h / chg[kp]
recombined = np.sum(chg[kp + 1:]) * h / tau / chg[kp]
assert abs(extracted / (tau_rr / TM) - 1) < 0.005
assert abs(recombined / (tau_rr / tau) - 1) < 0.005

# Test 3: sum of rates for other lifetimes and transit times
scan = []
for life, transit in [(0.3e-6, 1.5e-6), (2e-6, 0.3e-6), (0.6e-6, 0.6e-6)]:
    trr = combined_time(life, transit)
    ts, cs, _, _ = solve_circuit(life, transit, qS, L, 0.0, V_R, 1e-9, 4e-6)
    tp = ts[int(np.argmin(cs))]
    assert tp + 3 * trr < ts[-1]
    r = decay_rate(ts, cs, tp + 0.2 * trr, tp + 3 * trr)
    assert abs(r * trr - 1) < 0.005
    scan.append((life, transit, 1 / r, trr))

# Test 4: leakage floor, with a saturation current made large on purpose
I_S_big = 0.5
_, c_floor, _, _ = solve_circuit(tau, TM, I_S_big * tau, L, 0.0, V_R,
                                 1e-9, 6e-6)
floor = -I_S_big * tau / (tau + TM)
assert abs(c_floor[-1] / floor - 1) < 0.01

# Test 5: nearly open terminals, where only recombination remains
t_o, _, q_o, _ = solve_circuit(tau, TM, qS, 0.0, 1e6, 0.0, 1e-9, 3e-6)
rate_open = decay_rate(t_o, q_o, 0.1e-6, 3e-6)
assert abs(rate_open * tau - 1) < 0.002

# Test 6: distributed ambipolar diffusion, p-side edge at x = 0
cells = 150
dx = width / cells
share = D_n / (D_n + D_p)               # part of the flow at the p-side edge
closed = np.zeros((cells, cells))
for j in range(cells - 1):
    g = D_a / dx**2
    closed[j, j] -= g
    closed[j, j + 1] += g
    closed[j + 1, j + 1] -= g
    closed[j + 1, j] += g
closed -= np.eye(cells) / tau
source = np.zeros(cells)
source[0], source[-1] = share / dx, (1 - share) / dx
i_per_u = -2 * D_a / (dx * share)       # current per first-cell line charge
cleared = closed.copy()
cleared[:, 0] += source * i_per_u
hd = 0.5e-9
step_ramp = np.linalg.inv(np.eye(cells) - hd * closed)
step_tail = np.linalg.inv(np.eye(cells) - hd * cleared)
u = np.linalg.solve(-closed, source * I_F)
steps = int(round(5e-6 / hd))
t_d = np.arange(steps + 1) * hd
c_d = np.zeros(steps + 1)
c_d[0] = I_F
k_clear = None
far_edge_min = np.inf
for k in range(1, steps + 1):
    if k_clear is None:
        c_d[k] = I_F - ramp * t_d[k]
        u = step_ramp @ (u + hd * source * c_d[k])
        if u[0] + share * c_d[k] * dx / (2 * D_a) <= 0:
            k_clear = k
    else:
        u = step_tail @ u
        c_d[k] = i_per_u * u[0]
    far = u[-1] + (1 - share) * c_d[k] * dx / (2 * D_a)
    far_edge_min = min(far_edge_min, far)
assert k_clear is not None and far_edge_min > 0
kW = math.acos(-D_p / D_n)
rate_mode = 1 / tau + D_a * (kW / width)**2
rate_late = decay_rate(t_d, c_d, 3e-6, 5e-6)
assert abs(rate_late / rate_mode - 1) < 0.005
I_dist = -c_d[k_clear]
after = -c_d[k_clear:]
t_e_dist = hd * int(np.argmax(after < I_dist / math.e))
assert t_e_dist < 1 / rate_late         # early part faster than the late mode

# Sizes of neglected effects
eps = eps_r * eps0


def depletion(voltage):
    return math.sqrt(2 * eps * voltage / (q_el * doping))


w_peak = depletion(V_peak)
field = q_el * doping * w_peak / eps
C_j = eps * area / w_peak
period = 2 * math.pi * math.sqrt(L * C_j)
ring = V_peak / math.sqrt(L / C_j)
p_on = I_F * tau / volume_charge
p_edge = I_F * (tau + TM) / volume_charge
p_T1 = q_T1 / volume_charge
t_high = tau_rr * math.log(p_T1 / doping)
trr_slow = combined_time(tau, TM / 0.8)
x = T_hot / temperature
tau_hot, TM_hot = tau * x**1.7, TM * x**1.2   # rough power laws
trr_hot = combined_time(tau_hot, TM_hot)

us = 1e6
print(f"Rough inputs: W = {width*1e4:.0f} um, area = {area} cm2")
print(f"doping = {doping:.1e} cm-3, T = {temperature:.0f} K")
print(f"mobilities n, p = {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
print(f"gap = {gap} eV, sqrt(NcNv) = {dos:.1e} cm-3, eps_r = {eps_r}")
print(f"I_F = {I_F} A, ramp = {ramp/us:.0f} A/us, V_R = {V_R:.0f} V")
print(f"lifetime tau = {tau*us:.3f} us")
print(f"D_n, D_p, D_a = {D_n:.3f}, {D_p:.3f}, {D_a:.3f} cm2/s")
print(f"transit time TM = {TM*us:.4f} us")
print(f"1/tau, 1/TM = {1/tau/us:.4f}, {1/TM/us:.4f} per us")
print(f"sum of rates = {1/tau_rr/us:.4f} per us")
print(f"tau_rr = {tau_rr*us:.4f} us = {tau_rr*1e9:.1f} ns")
print(f"n_i = {n_i:.2e} cm-3, I_S = {qS/tau:.2e} A")
print(f"forward junction voltage = {V_F:.3f} V, L = {L*1e6:.3f} uH")
print(f"forward qM = {I_F*tau*us:.3f} uC, qE = {I_F*(tau+TM)*us:.3f} uC")
print(f"current zero at {I_F/ramp*us:.4f} us")
print(f"T1 formula, circuit = {T1*us:.4f}, {t_peak*us:.4f} us")
print(f"I_RM formula, circuit = {I_RM:.4f}, {I_peak:.4f} A")
print(f"qM at T1 = {q_T1*us:.4f} uC")
print(f"voltage just after current zero, circuit = {v_zero:.3f} V")
print(f"tail time constant, circuit = {1/rate_sim*us:.4f} us")
print(f"largest relative tail deviation = {tail_error:.1e}")
print(f"peak reverse voltage formula = {V_peak:.2f} V")
print(f"peak reverse voltage circuit = {-vol.min():.2f} V")
print(f"extracted fraction formula, circuit = "
      f"{tau_rr/TM:.4f}, {extracted:.4f}")
print(f"recombined fraction formula, circuit = "
      f"{tau_rr/tau:.4f}, {recombined:.4f}")
for life, transit, found, trr in scan:
    print(f"tau {life*us:.1f}, TM {transit*us:.1f} us: tau_rr circuit "
          f"{found*us:.4f}, formula {trr*us:.4f} us")
print(f"floor test, I_S = {I_S_big} A: circuit {c_floor[-1]:.4f} A, "
      f"formula {floor:.4f} A")
print(f"open-terminal decay time = {1/rate_open*us:.4f} us")
print(f"Distributed: kW = {kW:.4f}, flow share at p side = {share:.3f}")
print(f"distributed late time, solver = {1/rate_late*us:.4f} us")
print(f"distributed late time, mode formula = {1/rate_mode*us:.4f} us")
print(f"distributed clearing time = {t_d[k_clear]*us:.4f} us")
print(f"distributed peak reverse current = {I_dist:.3f} A")
print(f"distributed fall to 1/e of peak = {t_e_dist*us:.4f} us")
print(f"depletion width at peak voltage = {w_peak*1e4:.2f} um")
print(f"depletion width at {V_bus:.0f} V = {depletion(V_bus)*1e4:.1f} um")
print(f"peak field = {field/1e6:.3f} MV/cm, rough breakdown "
      f"{E_crit/1e6:.1f} MV/cm")
print(f"junction capacitance at peak voltage = {C_j*1e12:.0f} pF")
print(f"ringing at that fixed capacitance: period = {period*1e9:.0f} ns, current scale = {ring:.2f} A")
print(f"mean density: forward {p_on:.2e}, at T1 {p_T1:.2e} cm-3")
print(f"mean density falls to doping {t_high*us:.3f} us after T1")
print(f"forward edge density / sqrt(NcNv) = {p_edge/dos:.1e}")
print(f"Auger rate at forward density = {auger*p_on**2/us:.4f} per us")
print(f"tau_rr with hole mobility 20% lower = {trr_slow*us:.4f} us")
print(f"at {T_hot:.0f} K (rough laws): tau = {tau_hot*us:.3f}, "
      f"TM = {TM_hot*us:.3f} us")
print(f"tau_rr at {T_hot:.0f} K = {trr_hot*us:.4f} us")
print("all tests passed")
```

Output:

```
Rough inputs: W = 30 um, area = 0.1 cm2
doping = 3.0e+15 cm-3, T = 300 K
mobilities n, p = 950, 120 cm2/Vs
gap = 3.23 eV, sqrt(NcNv) = 2.0e+19 cm-3, eps_r = 9.7
I_F = 5.0 A, ramp = 20 A/us, V_R = 50 V
lifetime tau = 1.000 us
D_n, D_p, D_a = 24.559, 3.102, 5.509 cm2/s
transit time TM = 0.7253 us
1/tau, 1/TM = 1.0000, 1.3788 per us
sum of rates = 2.3788 per us
tau_rr = 0.4204 us = 420.4 ns
n_i = 1.48e-08 cm-3, I_S = 7.11e-25 A
forward junction voltage = 2.986 V, L = 2.649 uH
forward qM = 5.000 uC, qE = 8.626 uC
current zero at 0.2500 us
T1 formula, circuit = 0.4658, 0.4663 us
I_RM formula, circuit = 4.3169, 4.3129 A
qM at T1 = 3.1310 uC
voltage just after current zero, circuit = 2.952 V
tail time constant, circuit = 0.4205 us
largest relative tail deviation = 1.5e-03
peak reverse voltage formula = 77.21 V
peak reverse voltage circuit = 77.16 V
extracted fraction formula, circuit = 0.5796, 0.5796
recombined fraction formula, circuit = 0.4204, 0.4204
tau 0.3, TM 1.5 us: tau_rr circuit 0.2505, formula 0.2500 us
tau 2.0, TM 0.3 us: tau_rr circuit 0.2614, formula 0.2609 us
tau 0.6, TM 0.6 us: tau_rr circuit 0.3005, formula 0.3000 us
floor test, I_S = 0.5 A: circuit -0.2898 A, formula -0.2898 A
open-terminal decay time = 1.0005 us
Distributed: kW = 1.6975, flow share at p side = 0.888
distributed late time, solver = 0.3621 us
distributed late time, mode formula = 0.3618 us
distributed clearing time = 0.5905 us
distributed peak reverse current = 6.810 A
distributed fall to 1/e of peak = 0.1480 us
depletion width at peak voltage = 5.25 um
depletion width at 1800 V = 25.4 um
peak field = 0.294 MV/cm, rough breakdown 2.5 MV/cm
junction capacitance at peak voltage = 164 pF
ringing at that fixed capacitance: period = 131 ns, current scale = 0.61 A
mean density: forward 1.04e+17, at T1 6.51e+16 cm-3
mean density falls to doping 1.294 us after T1
forward edge density / sqrt(NcNv) = 9.0e-03
Auger rate at forward density = 0.0076 per us
tau_rr with hole mobility 20% lower = 0.4755 us
at 425 K (rough laws): tau = 1.808, TM = 1.102 us
tau_rr at 425 K = 0.6845 us
all tests passed
```
